\section*{Opposite Voltage Ramps: Separating Capacitance from Leakage, and How Lag Interferes}

\section{A capacitor with a leak}

Take an ideal capacitor with a resistor across it. Per unit area the capacitance is $C$ and the leakage conductance is $G$, both constant. The voltage is raised at the steady rate $r>0$ and later lowered at the same rate. As the voltage passes a given value $V$, the current densities into the gate terminal are
\begin{equation}
J_\uparrow = +rC + GV,\qquad J_\downarrow = -rC + GV .
\end{equation}
The charging current has changed sign because the plates are now being emptied. The leakage current has not, because the resistor responds to the voltage and not to its direction of travel. Hence
\begin{equation}
\frac{J_\uparrow-J_\downarrow}{2}=rC,\qquad \frac{J_\uparrow+J_\downarrow}{2}=GV .
\end{equation}
The slopes are equal and opposite; the voltages are not. Both currents are read at the same $V$. Comparing $+V$ with $-V$ would reverse the leakage as well, and nothing would be separated.

\section{What the cancellation needs}

Neither constant $C$ nor ohmic leakage is essential. Let the gate charge be a single-valued function $Q(V)$, and let the leakage be any function $J_L(V)$. Charge conservation and the chain rule give
\begin{equation}
J=\frac{dQ}{dt}+J_L=\frac{dQ}{dV}\frac{dV}{dt}+J_L(V)=\pm r\,C(V)+J_L(V),
\end{equation}
with $C=dQ/dV$, the quasi-static capacitance. The half-difference keeps what is odd under reversal of the ramp, and the half-sum keeps what is even. Two conditions carry the argument: at a given $V$, the slope $dQ/dV$ must be the same in both passes, and so must the leakage.

A single ramp read at one voltage cannot do this without further assumptions about $C(V)$ and $J_L(V)$, since $J_\uparrow/r=C+J_L/r$. As an example, take a film with leakage $J_L=J_0\sinh(V/V_a)$, where $J_0=5$ nA/cm$^2$ and $V_a=0.5$ V, swept at $r=0.01$ V/s. The currents computed at 1.0 V, for the film described below, are $J_\uparrow=36.535$ and $J_\downarrow=-0.267$ nA/cm$^2$. The upward ramp alone would suggest $36.535/0.01$ nF/cm$^2$, or 3.65 $\mu$F/cm$^2$. The two together give
\begin{align}
\frac{36.535+0.267}{2\times0.01}\ \text{nF/cm}^2&=1.840\ \mu\text{F/cm}^2,\\
\frac{36.535-0.267}{2}\ \text{nA/cm}^2&=18.134\ \text{nA/cm}^2 .
\end{align}
The second number is the leakage that was put in. The first is close to the equilibrium capacitance, 1.8406 $\mu$F/cm$^2$; the small deficit is the subject of the later sections.

The leakage condition can fail by itself. Suppose the leakage decays slowly with time constant $T$. A sweep that turns at $V_m$ passes $V$ twice, with an interval $2(V_m-V)/r$ between the passes. If this is short compared with $T$, the leakage falls by the fraction $2(V_m-V)/(rT)$, and the half-difference divided by $r$ acquires the error
\begin{equation}
\frac{J_{L\uparrow}-J_{L\downarrow}}{2r}\approx\frac{J_L(V)\,(V_m-V)}{r^2T}.
\label{drift}
\end{equation}
One factor $1/r$ comes from the longer wait and the other from the smaller charging current. A slower ramp is therefore not automatically a better one.

\section{A charge that needs time}

The condition on the charge can fail when part of it cannot keep up. A solvable case is an HfO$_2$ film of thickness $d$ between metal electrodes, with the lower electrode grounded at $x=0$ and the gate at $x=d$. A sheet of $N$ electron traps per unit area lies at $x=fd$. A fraction $p$ of them is occupied, so the sheet carries charge $-eNp$.

Let the potential have slope $a$ below the sheet and $b$ above it. Gauss's law at the sheet and the total voltage require
\begin{equation}
\epsilon(b-a)=eNp,\qquad afd+b(1-f)d=V .
\end{equation}
Inserting $a=b-eNp/\epsilon$ in the second equation gives $bd-eNpfd/\epsilon=V$. The gate charge is $\epsilon b$, so
\begin{equation}
Q=C_fV+s,\qquad C_f=\epsilon/d,\qquad s=Sp,\qquad S=eNf .
\end{equation}
Electrons entering the traps thus draw positive charge onto the gate, reduced by the factor $f$ because the rest of the image charge sits on the grounded electrode.

Neglecting the sheet's own potential, the potential at the traps is $fV$. With the trap level at $E_t$ above the grounded electrode's Fermi level when $V=0$, the equilibrium occupancy is
\begin{equation}
F(V)=\frac{1}{1+e^{(E_t-efV)/kT}}=\frac{1}{1+e^{-(V-V_0)/w}},\qquad V_0=\frac{E_t}{ef},\quad w=\frac{kT}{ef}.
\end{equation}
In this equilibrium occupancy a spin degeneracy factor would only shift $E_t$. In the rates below it would also make the relaxation time depend on voltage, and this is ignored here. Assume that the traps exchange electrons with the grounded electrode alone, capturing at the rate $F/\tau$ per empty trap and emitting at $(1-F)/\tau$ per filled trap. These rates balance at $p=F$, as they must. Then
\begin{equation}
\frac{dp}{dt}=\frac{F(1-p)-(1-F)p}{\tau}=\frac{F-p}{\tau},
\qquad\text{so}\qquad
\frac{ds}{dt}=\frac{s_{\rm eq}(V)-s}{\tau},
\label{relax}
\end{equation}
with $s_{\rm eq}=SF$. In equilibrium the traps contribute the capacitance $C_s=ds_{\rm eq}/dV$. Since $dF/dV=F(1-F)/w$,
\begin{equation}
C_s=\frac{S}{w}F(1-F),\qquad C_s(V_0)=\frac{S}{4w}.
\end{equation}

The example has $d=10$ nm, relative permittivity 20, $N=5\times10^{11}$ cm$^{-2}$, $f=0.3$, $E_t=0.30$ eV, $\tau=1$ s and a temperature of 300 K. This gives $C_f=1.771$ $\mu$F/cm$^2$, $V_0=1.0$ V, $w=25.85\ \text{mV}/0.3=0.0862$ V and $S=0.0240$ $\mu$C/cm$^2$. The trap peak is $0.02403/(4\times0.0862)=0.0697$ $\mu$F/cm$^2$, about 4\% of the film capacitance.

\section{What long ramps measure}

Multiply the relaxation equation (\ref{relax}) by $e^{t/\tau}$. Its terms in $s$ combine into a total derivative:
\begin{equation}
\frac{d}{dt}\left(s\,e^{t/\tau}\right)=\frac{s_{\rm eq}(V(t))}{\tau}e^{t/\tau}.
\end{equation}
If the ramp began long ago, the starting value has been forgotten. Integrating, and measuring the elapsed time backwards as $\tau u$, gives
\begin{equation}
s(t)=\int_0^\infty s_{\rm eq}\big(V(t-\tau u)\big)e^{-u}\,du .
\end{equation}
The slow charge reflects past voltages. A time $\tau u$ ago the voltage was $V-\lambda u$ on the upward ramp and $V+\lambda u$ on the downward one, where $\lambda=r\tau$ is the lag voltage. Differentiating with respect to time, the slow currents are $+rC_\uparrow$ and $-rC_\downarrow$, with
\begin{equation}
C_\uparrow(V)=\int_0^\infty C_s(V-\lambda u)e^{-u}du,\qquad
C_\downarrow(V)=\int_0^\infty C_s(V+\lambda u)e^{-u}du .
\end{equation}
The two passes no longer carry the same capacitance at the same $V$. The combinations become
\begin{align}
\frac{J_\uparrow-J_\downarrow}{2r}&=C_f+C_{\rm app},\qquad C_{\rm app}=\tfrac12(C_\uparrow+C_\downarrow),\label{hd}\\
\frac{J_\uparrow+J_\downarrow}{2}&=J_L+\tfrac r2(C_\uparrow-C_\downarrow).\label{hs}
\end{align}
Leakage that depends on $V$ alone still cancels in the half-difference. What fails is the identification of the remainder with the equilibrium capacitance, and of the half-sum with leakage.

Setting $x=-\lambda u$ in one integral and $x=+\lambda u$ in the other joins them into
\begin{equation}
C_{\rm app}(V)=\int_{-\infty}^{\infty}C_s(V+x)\,\frac{e^{-|x|/\lambda}}{2\lambda}\,dx .
\end{equation}
The half-difference shows the trap peak smeared over a voltage of order $\lambda$. The kernel has unit area, so the peak is lowered and broadened while its area, the full trap charge $S$, is kept, provided that the sweep extends far enough on both sides.

\section{Small lag and large lag}

When $\lambda\ll w$, expand $C_s(V\mp\lambda u)=C_s\mp\lambda uC_s'+\tfrac12\lambda^2u^2C_s''$, where primes denote $d/dV$. With $\int_0^\infty u^ne^{-u}du=n!$, this gives $C_{\uparrow,\downarrow}\approx C_s\mp\lambda C_s'+\lambda^2C_s''$, and so
\begin{equation}
\frac{J_\uparrow-J_\downarrow}{2r}\approx C_f+C_s+\lambda^2C_s'',\qquad
\frac{J_\uparrow+J_\downarrow}{2}\approx J_L-r^2\tau C_s' .
\label{small}
\end{equation}
The first-order lag goes into the half-sum. Reversing the ramp reverses both the charging current and the direction from which the charge lags. Their product is even, just like leakage. Where $C_s$ rises with voltage, the inferred leakage is too low; where $C_s$ falls, it is too high.

A relaxation time that depends on voltage does not change this ordering. Write $R=\pm r$ for the signed rate, so that $s=s_{\rm eq}-R\tau s'$. Substituting the right-hand side into itself gives
\begin{equation}
s\approx s_{\rm eq}-R\tau C_s+R^2\tau(\tau C_s)' .
\end{equation}
The slow current $Rs'$ is then $RC_s-R^2(\tau C_s)'+R^3[\tau(\tau C_s)']'$. The middle term is even in $R$ and enters the half-sum. The last is odd and changes the measured capacitance by $r^2[\tau(\tau C_s)']'$.

At the trap peak, differentiating $C_s=(S/w)F(1-F)$ twice gives
\begin{equation}
C_s''=\frac{C_s}{w^2}\,(1-6F+6F^2)=-\frac{C_s}{2w^2}\quad\text{at }F=\tfrac12 .
\end{equation}
The fraction of the peak lost is therefore $\lambda^2/(2w^2)$. At 0.01 V/s, $\lambda=0.01$ V and the estimate is $0.01^2/(2\times0.0862^2)=0.67\%$; integrating the relaxation equation gives 0.66\%. The largest false leakage is 0.031 nA/cm$^2$.

At 0.1 V/s, $\lambda=0.10$ V exceeds $w$ and the expansion is useless: it would predict a 67\% loss, while the integration gives 26.7\%. The total capacitance at 1.0 V reads 1.822 instead of 1.841 $\mu$F/cm$^2$. This is an error of 1\% in the total, but of more than a quarter in the trap signal. At 0.9 V the half-sum is 13.25 nA/cm$^2$, where the true leakage is 14.71, an error of 10\%.

At 1.0 V, however, the half-sum of the fast ramps is 18.134 nA/cm$^2$, equal to the true leakage to the digits given. The peak is symmetric about this voltage, so $C_\uparrow=C_\downarrow$ there and the false leakage vanishes, although the capacitance error is large. A correct half-sum at one voltage does not prove equilibrium. The half-sum is also correct over a whole range if $C_s$ and $\tau$ are constant: the charge lags by the fixed amount $\lambda C_s$, and a fixed lag leaves the rate of charging unchanged. In that case, away from the ends of the sweep, the half-difference is correct as well.

In the opposite limit, $\lambda\gg w$, the kernel hardly varies across the peak. On ramps long compared with $\lambda$,
\begin{equation}
C_{\rm app}\approx\frac{S}{2\lambda}e^{-|V-V_0|/\lambda},
\end{equation}
which tends to zero as $r$ grows. The half-difference then returns the film capacitance alone, with the traps effectively frozen. Outside the peak, $C_\uparrow$ is appreciable only above $V_0$ and $C_\downarrow$ only below it. The false leakage is thus $\pm(S/2\tau)e^{-|V-V_0|/\lambda}$, positive above $V_0$. It no longer grows as $r^2$: its largest value approaches $S/2\tau$, here about 12 nA/cm$^2$. The approach is slow. For $\lambda=0.5$, 1 and 10 V the largest false leakage is 6.4, 8.3 and 11.4 nA/cm$^2$, and $C_{\rm app}(V_0)$ lies 20\%, 11\% and 1\% below the formula. This limit needs a sweep reaching several $\lambda$ beyond $V_0$ on both sides, which for this film would mean many volts. In a fixed window such as 0 to 2 V, a single fast cycle started from equilibrium at 0 V leaves the traps nearly empty, so both passes carry the same filling current, about $SF/\tau$. The false leakage then tends to $S/\tau$, about 24 nA/cm$^2$, above $V_0$ and to zero below it; at 10 V/s it is 21.7 nA/cm$^2$ at 1.5 V and $-2.0$ at 0.5 V. Repeated cycles fill the traps to about one half, the mean of $F$ over this window, and the false leakage then settles near $S(F-\tfrac12)/\tau$: $+11.9$ nA/cm$^2$ at 1.5 V and $-11.9$ at 0.5 V at 10 V/s. At 1 V/s the occupancy still swings widely and the values are $\pm8.8$.

\section{The turning point}

Next to a reversal inside the trap response, even a slow ramp can make a large error. Suppose that the ramp turns at $V_m$ without a pause. At that instant neither $V$ nor $s$ jumps, so by equation (\ref{relax}) $ds/dt$ does not jump either. The film's own charging current reverses at once, but the slow current continues in its old direction. It is the same in both passes, and the subtraction removes it completely, as if it were leakage. This holds at any ramp rate.

To follow the recovery, let $\delta$ be the difference between $s$ and the long-ramp solution for the downward pass. Both obey equation (\ref{relax}) with the same $V(t)$, so $d\delta/dt=-\delta/\tau$. The time since the turn is $(V_m-V)/r$, hence $\delta=\delta_me^{-(V_m-V)/\lambda}$. For the starting value, put the long-ramp currents into equation (\ref{relax}):
\begin{equation}
rC_\uparrow=\frac{s_{\rm eq}-s_\uparrow}{\tau},\quad -rC_\downarrow=\frac{s_{\rm eq}-s_\downarrow}{\tau}
\;\Rightarrow\; s_\uparrow=s_{\rm eq}-\lambda C_\uparrow,\quad s_\downarrow=s_{\rm eq}+\lambda C_\downarrow .
\end{equation}
An immediate reversal starts with $s=s_\uparrow$, so $\delta_m=s_\uparrow-s_\downarrow=-2\lambda C_{\rm app}(V_m)$. The extra downward current is $-\delta/\tau=2rC_{\rm app}(V_m)e^{-(V_m-V)/\lambda}$. Subtracting it and dividing by $2r$ leaves the trap part
\begin{equation}
C_{\rm app}(V)-C_{\rm app}(V_m)\,e^{-(V_m-V)/\lambda}.
\end{equation}

If the voltage is instead held at $V_m$ until the traps equilibrate, the downward pass starts from $s_{\rm eq}$ and $\delta_m=-\lambda C_\downarrow(V_m)$. At the turn the trap part is then $C_{\rm app}-\tfrac12C_\downarrow=\tfrac12C_\uparrow$. The upward pass contributes its slow current and the downward pass, starting from rest, contributes none. When the lag is small, $C_\uparrow\approx C_\downarrow\approx C_s$, and a hold repairs only about half of the loss.

The sweeps at 0.01 and 0.1 V/s turned at 2.0 V, more than eleven widths $w$ and at least ten lag voltages $\lambda$ above the trap peak, where this effect is negligible. At faster rates it is not: for ramps begun long before, the turn removes 15\% of the trap part at 1.0 V at 1 V/s and 83\% at 10 V/s. Turning the slow ramp at 1.0 V, on the peak itself, gives a trap part of zero at the turn, 0.0436 $\mu$F/cm$^2$ at 10 mV below it and 0.0634 at 50 mV below. These distances are $\lambda$ and $5\lambda$, where the exponential has fallen to 37\% and 0.7\%. After a long hold the value at the turn is 0.0346 $\mu$F/cm$^2$, half of the trap signal.

\section{Choosing the ramp, and real films}

Lag favours slow ramps and drift favours fast ones. Let the leakage of the example decay with $T=5000$ s. At 1.0 V, with the turn at 2.0 V, the drift error is $+0.035$ $\mu$F/cm$^2$ for the slow ramp, half the trap peak, and $+0.0004$ for the fast one. The lag errors are $-0.0005$ and $-0.019$ $\mu$F/cm$^2$. Equating the magnitudes from (\ref{drift}) and (\ref{small}) gives
\begin{equation}
r^4=\frac{2w^2J_L(V_m-V_0)}{\tau^2T\,C_s(V_0)},
\end{equation}
or $r\approx0.03$ V/s, where each error is roughly 0.004 $\mu$F/cm$^2$. They have opposite signs, so close agreement at this one voltage would be accidental. Measuring at several rates tells them apart: for $\lambda\ll w$ the lag error grows as $r^2$, while the drift error falls as $1/r^2$ as long as the sweep is short compared with $T$.

The permittivity is roughly typical of HfO$_2$. The leakage is a rough value for a quantity that varies by orders of magnitude with processing and electrodes. The largest mean field, 2 MV/cm, lies below the several MV/cm at which such films roughly break down. The trap sheet and its relaxation time are chosen for clarity. Elastic tunnelling through 3 nm, with a 2 eV barrier and an effective mass of 0.2 electron masses, would take only some tens of microseconds for an attempt time of $10^{-13}$ s. A time of 1 s therefore presumes a further activation barrier that slows capture and emission alike. Such a barrier generally makes $\tau$ depend on voltage, which the constant-$\tau$ model leaves out. With Marcus rates integrated over the electron states of the electrode and a reorganisation energy of 0.95 eV, chosen to give 1 s at $V_0$, $\tau$ falls to 0.66 s at $V_0+2w$ and to 0.014 s at 2 V. The peak losses become 0.95\% at 0.01 V/s and 30\% at 0.1 V/s, and the false leakage at 10 V/s becomes $+81$ nA/cm$^2$ at 1.5 V and $-74$ at 0.5 V in the first cycle ($\pm78$ in repeated cycles), so the fast-ramp limits above hold only for constant $\tau$. The neglected potential of the filled sheet, 9.5 mV at the sheet, lowers the trap peak by 8\% and moves it up by about 16 mV when included. The sheet also changes the field at each electrode, and since $p$ differs between the passes, a leakage set by that field is no longer a function of $V$ alone. If the leakage law above is governed by the field at the grounded electrode, the half-difference at 1.0 V gains $+0.0033$ $\mu$F/cm$^2$ at 0.003 and 0.01 V/s and $+0.0025$ at 0.1 V/s; if by the field at the gate, $-0.0015$ at the slow rates. At 0.01 V/s this exceeds the lag error, and for $\lambda\ll w$ it hardly depends on rate, so a series of rates does not expose it. The tunnelling time changes by a factor of 1.3 between $V_0-2w$ and $V_0+2w$. With 100 $\Omega$ in series and an area of $10^{-3}$ cm$^2$, the series voltage drop at 0.1 V/s is at most about 0.03 $\mu$V and can be ignored.

Another assumption that real films can break is the single relaxation time. With the same barrier, tunnelling slows by about a factor of two for each additional 0.1 nm of depth. Doubling $\tau$ quadruples the leading small-lag error, from 0.67\% to 2.7\% of the peak at 0.01 V/s; integrating the relaxation equation gives 0.66\% and 2.5\%. Traps spread over a nanometre have times spread over more than two decades, so a ramp can be quasi-static for the shallow ones while the deep ones are frozen. The half-difference then gives, roughly, the capacitance of the charge that can follow at that rate, and the loss grows more slowly than $r^2$ unless $r\tau\ll w$ holds even for the slowest traps. For nine equal groups of traps with the same $V_0$ and $w$, and times spaced evenly in logarithm from 0.04 to 25 s, the peak loses 11\% at 0.01 V/s and 39\% at 0.1 V/s. A real spread in depth also changes $f$, and with it $V_0$, $w$ and $S$. With the nine groups placed from 2.5 to 3.5 nm at the same $E_t$, the equilibrium peak is 0.054 $\mu$F/cm$^2$ near 0.95 V, and the losses at that voltage are 13\% and 51\%.

For a response dominated by one relaxation time, the working conditions are $r\tau\ll w$, starting and turning points outside the feature of interest or several $r\tau$ of data discarded after each, and leakage steady enough that (\ref{drift}) is small and insensitive to the trapped charge. The two rates must also match: a mismatch of 1\% adds 0.09 nA/cm$^2$ to the half-sum of this film at 0.01 V/s and 0.9 at 0.1 V/s. With matched rates, a half-sum that changes with ramp rate indicates that one of the two conditions fails. The cause can be lag or drift, or a hysteretic $Q(V)$, as in ferroelectric HfO$_2$, where different slopes in the two passes add $\tfrac r2(C_\uparrow-C_\downarrow)$ to the half-sum even without lag. One that does not change at a single voltage is weaker evidence, since the false leakage vanishes at the centre of a symmetric peak while the capacitance error there can be large. The numerical output lists the currents and error sizes for both ramps.

\section*{Computed values}
\begin{verbatim}
film thickness 10 nm, permittivity 20
temperature 300 K, kT/e 25.85 mV
trap density 5.0e+11 per cm2, depth 3 nm
trap level above Fermi level at V=0: 0.30 eV
relaxation time 1.0 s, sweep 0 to 2.0 V
filling width kT/(e f) 0.0862 V
film capacitance 1.7708 uF/cm2
equilibrium trap capacitance at 1 V 0.0697 uF/cm2
equilibrium total at 1 V 1.8406 uF/cm2
gate charge of full traps 0.02403 uC/cm2
leakage law: J = J0 sinh(V/Va), J0 = 5 nA/cm2, Va = 0.5 V
ramp 0.01 V/s, lag voltage 0.01 V
 V=0.9 V: J_up 32.895, J_down -3.534, half-sum 14.681, true leak 14.711 nA/cm2
 V=0.9 V: half-difference/r 1.8214, equilibrium 1.8215 uF/cm2
 V=1.0 V: J_up 36.535, J_down -0.267, half-sum 18.134, true leak 18.134 nA/cm2
 V=1.0 V: half-difference/r 1.8401, equilibrium 1.8406 uF/cm2
ramp 0.10 V/s, lag voltage 0.10 V
 V=0.9 V: J_up 194.621, J_down -168.119, half-sum 13.251, true leak 14.711 nA/cm2
 V=0.9 V: half-difference/r 1.8137, equilibrium 1.8215 uF/cm2
 V=1.0 V: J_up 200.329, J_down -164.060, half-sum 18.134, true leak 18.134 nA/cm2
 V=1.0 V: half-difference/r 1.8219, equilibrium 1.8406 uF/cm2
up ramp alone at 1 V, slow: 3.6535 uF/cm2
trap peak lost, slow ramp 0.656 %
trap peak lost, leading formula 0.673 %
trap peak lost, fast ramp 26.7 %
trap area kept, fast ramp 99.96 %
largest false leakage, slow 0.0307 nA/cm2
largest false leakage, fast 1.660 nA/cm2
slow ramp reversed at 1.0 V, trap part of half-difference:
 at the turn 0.0000 uF/cm2
 10 mV below 0.0436 uF/cm2
 50 mV below 0.0634 uF/cm2
 at the turn after a long hold 0.0346 uF/cm2
leakage decay time for drift test 5000 s
drift error at 1 V, slow ramp 0.0348 uF/cm2
drift error at 1 V, fast ramp 0.00036 uF/cm2
potential of full trap sheet at itself 9.50 mV
change of trap peak by that potential -8.2 %
tunnel barrier 2.0 eV, mass 0.2 m_e
tunnelling-time ratio across filling step 1.30
largest mean field 2.0 MV/cm
device area 1e-03 cm2, series 100 ohm
largest series drop, fast up ramp 0.0314 uV
\end{verbatim}
